# Oxide thickness on silicon from the Si 2p intensity ratio

## Question

I am stuck on an exercise about X-ray photoelectron spectroscopy of a thin oxide on silicon. The Si 2p spectrum shows two peaks, one from silicon atoms in the SiO₂ film and one from silicon atoms in the substrate underneath. The exercise says:

> The oxide-to-substrate Si 2p intensity ratio is 0.45, the thick-film ratio is 0.90, and the common attenuation length is 3.4 nm. Show that the oxide is 1.38 nm thick at normal emission.

My first idea was that 0.45 is half of 0.90, so the film should be half an attenuation length thick. That gives 1.70 nm. Then I remembered that the attenuation is exponential and tried $3.4\,\ln(1+0.45)$, which gives 1.26 nm. Neither is 1.38 nm.

I also don't understand the "thick-film ratio". If the film is thick, no electrons arrive from the substrate, so shouldn't the ratio be infinite? And does "common attenuation length" mean that silicon and its oxide attenuate electrons equally? Finally, how far should I trust the answer for a real wafer?

## Answer

Your objection to the "thick-film ratio" is correct, and clearing it up removes most of the difficulty.

**What the three numbers mean**

The measured ratio belongs to one sample, the oxidized wafer:

$$R=\frac{I_{\rm ox}}{I_{\rm sub}}=0.45 .$$

For a single sample this ratio does grow without limit as the film thickens. The number 0.90 must therefore be something else. It compares two reference samples measured under the same conditions, an oxide so thick that the substrate is invisible and a piece of clean silicon:

$$R_\infty=\frac{I_{\rm ox}^{\infty}}{I_{\rm sub}^{\infty}}=0.90 .$$

It tells you how strongly bulk oxide emits compared with bulk silicon.

The attenuation length $L=3.4$ nm describes the oxide. It is common to the two groups of electrons while they travel through the oxide. They come from the same core level and have nearly the same kinetic energy, so they are weakened at nearly the same rate. Nothing is said about attenuation inside silicon, for which I write $L_{\rm Si}$.

**The signal of each layer**

Assume a flat film of uniform thickness $d$ with a sharp interface, uniform X-ray flux over the sampled depth, and electrons that travel in straight lines to a detector with a narrow acceptance. Let $\theta$ be the emission angle measured from the surface normal, so that normal emission is $\theta=0$. I keep $\theta$ general because a second angle will be useful later, and abbreviate $c=\cos\theta$.

An electron starting at depth $z$ in the oxide travels a distance $z/c$ before it leaves. The chance that it escapes without being lost from the peak is $e^{-z/(Lc)}$. If the oxide holds $n_{\rm ox}$ silicon atoms per unit volume, a slice of thickness $dz$ contributes

$$dI_{\rm ox}=K\,n_{\rm ox}\,e^{-z/(Lc)}\,dz ,$$

where $K$ collects the X-ray flux, the illuminated area, the photoemission probability and the detector efficiency. Adding the slices from the surface to the interface gives

$$I_{\rm ox}=K n_{\rm ox}\int_0^d e^{-z/(Lc)}dz
=K n_{\rm ox}Lc\left[1-e^{-d/(Lc)}\right].$$

For an opaque oxide, $d\gg Lc$, the exponential vanishes and $I_{\rm ox}^{\infty}=Kn_{\rm ox}Lc$. Hence

$$I_{\rm ox}=I_{\rm ox}^{\infty}\left[1-e^{-d/(Lc)}\right].$$

A substrate electron starting at depth $z>d$ first crosses a thickness $z-d$ of silicon and then the whole film. The two survival factors multiply:

$$I_{\rm sub}=K n_{\rm Si}\int_d^\infty e^{-(z-d)/(L_{\rm Si}c)}\,e^{-d/(Lc)}\,dz .$$

The second factor does not depend on $z$ and comes out of the integral. With $s=z-d$, what remains is $\int_0^\infty e^{-s/(L_{\rm Si}c)}ds=L_{\rm Si}c$, so

$$I_{\rm sub}=K n_{\rm Si}L_{\rm Si}c\;e^{-d/(Lc)}=I_{\rm sub}^{\infty}\,e^{-d/(Lc)} .$$

The prefactor is the clean-silicon signal, as you see by setting $d=0$. The length $L_{\rm Si}$ has disappeared into the reference intensity, which is why the exercise need not state it.

**From the ratio to the thickness**

Divide the two signals:

$$R=R_\infty\,\frac{1-e^{-d/(Lc)}}{e^{-d/(Lc)}} .$$

Multiplying numerator and denominator by $e^{d/(Lc)}$ gives

$$R=R_\infty\left[e^{d/(Lc)}-1\right].$$

The right-hand side starts at zero for $d=0$ and rises steadily with $d$, so each measured ratio belongs to one thickness. To find it, divide by $R_\infty$, add 1 and take the logarithm:

$$\frac{d}{Lc}=\ln\left(1+\frac{R}{R_\infty}\right)
\quad\Longrightarrow\quad
d=L\cos\theta\,\ln\left(1+\frac{R}{R_\infty}\right).$$

At normal emission $\cos\theta=1$, and your numbers give

$$d=3.4\ \text{nm}\times\ln\left(1+\frac{0.45}{0.90}\right)
=3.4\ \text{nm}\times 0.4055=1.38\ \text{nm},$$

or 13.8 Å.

You can check this without a logarithm. Since $e^{d/L}=1.5$, the film transmits $1/1.5=2/3$ of the substrate signal. The oxide signal has reached the remaining fraction, $1/3$, of its opaque-film value. The ratio is then $0.90\times(1/3)/(2/3)=0.45$, as measured.

A numerical check that avoids the closed formula is to divide the sample into thin slices, add their signals, and search for the thickness that gives $R=0.45$. This also returns 1.38 nm.

**What went wrong in your two attempts**

Your first attempt is the thin-film limit. For $u=R/R_\infty\ll1$ the logarithm is $\ln(1+u)\approx u$, and at normal emission

$$d\approx L\,\frac{R}{R_\infty}.$$

In this limit the oxide signal grows in proportion to $d$ while the substrate is hardly weakened. Here $u=0.5$, which is not small. The substrate has lost a third of its signal, and this loss raises the ratio too. The linear formula credits the whole rise to added oxide, so its 1.70 nm is 23 % above the result of the full formula.

Your second attempt has the logarithm but omits $R_\infty$. That amounts to setting $R_\infty=1$, as if bulk oxide and bulk silicon gave equally strong peaks. Bulk oxide gives the weaker peak here, so a given ratio requires more oxide than you allowed for, and 1.26 nm is too small.

The opposite limit, $R\gg R_\infty$, gives $d\approx L\ln(R/R_\infty)$ at normal emission. The oxide signal is then nearly saturated, and the thickness information sits in the exponentially weak substrate peak. The method ends where that peak can no longer be separated from the background.

**How errors in the ratios enter**

Differentiate $d=L\ln(1+R/R_\infty)$ with respect to $R$, holding $L$ and $R_\infty$ fixed:

$$\frac{\partial d}{\partial R}=L\,\frac{1/R_\infty}{1+R/R_\infty}=\frac{L}{R_\infty+R}
=\frac{3.4\ \text{nm}}{1.35}=2.52\ \text{nm}.$$

A ratio 5 % too high is an error of 0.0225 in $R$, and it makes the film appear about 0.06 nm too thick.

An error in $R_\infty$ acts the other way, because $d$ depends on $R/R_\infty$. If the true reference ratio were 10 % higher than 0.90, the inferred thickness would fall by about 0.10 nm. An error in $L$ passes straight through: with both ratios fixed, a 10 % longer $L$ gives a 10 % thicker film, which is 0.14 nm here.

**A second angle as a check**

Tilt the same sample so that electrons are collected at $40^\circ$ from the normal. Their path through the film is longer by $1/\cos40^\circ$, so the model predicts

$$R(40^\circ)=0.90\left[e^{\,0.4055/\cos40^\circ}-1\right]=0.628 .$$

Here $R_\infty$ stays at 0.90 because the factor $c$ cancels between the two reference signals. On a real crystal the substrate intensity also depends on direction, so the reference ratio should be measured at the second angle too.

The film has not changed, but the measurement is more sensitive to its surface region. If you put 0.628 into the formula and forget $\cos\theta$, you will assign the film too large a thickness.

Agreement at the second angle would support the picture of a uniform layer, but it tests $R_\infty$ only weakly. For a very thin film, $R\approx R_\infty d/(L\cos\theta)$. Only the combination $R_\infty d/L$ appears, at every angle, so a wrong $R_\infty$ can be compensated by a wrong $d$. The curvature of the exponential separates the two, and for thin films that curvature is small.

**Does surface carbon matter?**

A wafer that has been in air carries some carbon contamination. If its thickness is $t$ and its attenuation length $L_{\rm C}$, it multiplies both Si 2p signals by $e^{-t/(L_{\rm C}c)}$, to the extent that their kinetic energies are equal. The factor cancels in $R$.

The cancellation does not automatically extend to $R_\infty$, because its two intensities come from different samples. Those must be clean, or equally covered.

The slice sum was used to test the formula on 24 artificial samples: oxide thicknesses of 0.5, 1.4 and 4.0 nm, angles of $0^\circ$ and $40^\circ$, silicon attenuation lengths of 1.7 and 2.8 nm, each with no carbon and with 1 nm of carbon. The references were carbon-free and calculated at the same angle as the sample. The formula recovered every thickness to within about $10^{-5}$ nm. This confirms the algebra within the straight-line model; it says nothing about whether a real wafer obeys that model.

**How far to trust 1.38 nm on a real wafer**

A film of this thickness is in the range of native and ultrathin thermal oxides, and 3.4 nm is a reasonable rough attenuation length in SiO₂ for aluminium K-alpha X-rays. The value that needs scrutiny is $R_\infty$. From the bulk signals derived above, which use the same $K$ for oxide and silicon, the simple model says

$$R_\infty=\frac{K n_{\rm ox}Lc}{K n_{\rm Si}L_{\rm Si}c}=\frac{n_{\rm ox}L}{n_{\rm Si}L_{\rm Si}} .$$

Rough bulk densities give 22.1 silicon atoms per nm³ in the oxide and 50.0 in silicon. A reference ratio of 0.90 then requires

$$L_{\rm Si}=\frac{22.1\times3.4\ \text{nm}}{50.0\times0.90}=1.67\ \text{nm},$$

which is short compared with a rough typical value of 2.8 nm. Using 2.8 nm instead gives $R_\infty\approx0.54$, and the same measured $R=0.45$ would then mean 2.07 nm of oxide. That is 0.69 nm more than the exercise's answer, the largest shift among the effects estimated here. It shows how strongly the result depends on $R_\infty$; it is not an error bar, because the density estimate is itself crude.

This does not prove that 0.90 is wrong. If it was measured on proper reference samples in the same instrument and with the same peak analysis, it can include effects that the density estimate leaves out. The thickness formula needs the two reference intensities, not the estimate of $R_\infty$ from densities. But the exercise does not say where 0.90 came from, and on a real wafer you would have to know.

One such effect is that $K$ need not be the same in the two solids. In silicon, part of the Si 2p emission excites a plasmon as the core hole is created and lands in a loss feature well away from the main peak. This weakens $I_{\rm sub}^{\infty}$ and raises $R_\infty$. A rough free-electron estimate leaves about two thirds of the emission in the main peak, which would lift 0.54 to about 0.8 if the oxide lost nothing in this way. The oxide has losses of its own, so this shows the sign and possible size of the effect, not its value. Published calibrations for aluminium K-alpha X-rays put $R_\infty$ near 0.9, so the exercise's value is a realistic one and the density estimate should not replace it.

Another effect is the crystal structure of the substrate. Electrons leaving a crystal are scattered by its rows of atoms, so the intensity depends on direction, and normal emission from Si(100) lies along a crystal axis. If this enhances $I_{\rm sub}$ and $I_{\rm sub}^{\infty}$ by the same factor, the thickness formula is unaffected, although $R_\infty$ itself becomes smaller. Such an enhancement therefore cannot explain why 0.90 lies above the density estimate of 0.54. Suppose instead that the substrate signal is enhanced by 20 %, an assumed figure, and that the reference does not include this. The corrected ratio is $1.2\times0.45=0.54$, and the thickness rises by 0.22 nm.

The interface raises a question of definition. Real silicon does not change to SiO₂ at a mathematical plane; some interface atoms are only partly oxidized, and their signal lies between the two main peaks. The silicon atoms of one Si(100) monolayer, spread out at the density of SiO₂, would occupy 0.31 nm. This is not a correction to be added to 1.38 nm. It shows the scale on which the answer can depend on whether partly oxidized atoms are counted as oxide, as substrate or as neither.

Three other approximations matter much less for this film:

- **Unequal kinetic energies.** The substrate and oxide electrons have about 1388 and 1384 eV. If the attenuation length varies roughly as the 0.75 power of energy, and $R_\infty$ is held at 0.90, the inferred thickness changes by only $-0.002$ nm when 3.4 nm is taken for the substrate electrons, or $+0.001$ nm when it is taken for the oxide electrons. Calling the attenuation length "common" is well justified.
- **Finite acceptance.** A detector centred on the normal that accepts a cone of $10^\circ$ half-angle also collects electrons with slightly longer paths. For a fixed illuminated area, the film then appears 0.01 nm too thick.
- **Uneven thickness.** Let half the area be thinner than the mean by $\delta=0.3$ nm and half thicker by the same amount. The average substrate transmission is $\tfrac12\left[e^{-(d-\delta)/L}+e^{-(d+\delta)/L}\right]=e^{-d/L}\cosh(\delta/L)$. This exceeds $e^{-d/L}$, because the thin areas let through more extra signal than the thick areas remove. The apparent thickness is therefore shifted by $-L\ln\cosh(\delta/L)\approx-\delta^2/(2L)$, or $-0.013$ nm.

For the exercise, 1.38 nm is the correct result of the stated data. For a wafer, I would report about 1.4 nm together with the measured $R$ and the values of $R_\infty$ and $L$ used, so that the thickness can be recalculated if either calibration changes. Most of the values used here are collected in the numerical output below.

## Computed values

```
Measured ratio R: 0.45
Reference ratio R_inf: 0.90
Attenuation length in oxide L: 3.4 nm
R/R_inf: 0.500
ln(1 + R/R_inf): 0.4055
Thickness from formula: 1.3786 nm = 13.8 angstrom
Thickness from slice sum and root search: 1.3786 nm
Largest error over 24 sliced samples: 1.4e-05 nm
Substrate signal / clean silicon: 0.6667
Oxide signal / opaque oxide: 0.3333
Linear formula L R/R_inf: 1.70 nm
Linear formula, excess: 23 %
R_inf left out: 1.26 nm
Slope dd/dR, formula: 2.519 nm
Slope dd/dR, slices: 2.519 nm
Shift for R 5 % higher: +0.056 nm
Ratio of same film at 40 degrees: 0.628
Limits of the model (rough inputs):
L 10 % longer: +0.138 nm
R_inf 10 % higher: -0.105 nm
Kinetic energies: 1388 eV substrate, 1384 eV oxide
Energy difference of the peaks: -0.0020 nm
Collection cone, half-angle 10 degrees: +0.0105 nm
Thickness uneven by +-0.3 nm: -0.0132 nm
One suboxide monolayer as SiO2: 0.31 nm
Substrate signal enhanced 20 %: +0.22 nm
Si atoms in oxide: 22.1 per nm3
Si atoms in silicon: 50.0 per nm3
Length in silicon implied by R_inf: 1.67 nm
Rough length in silicon: 2.8 nm
R_inf from that rough length: 0.536
Thickness with that R_inf: 2.07 nm
Shift with that R_inf: +0.69 nm
```
